# Electric-Field Suppression of Valley-Splitting Interference in a 10 nm Silicon Well

An electron in a silicon well grown along (001) between SiGe barriers has two low-lying valleys, at wave numbers \(\pm k_0\) along the growth direction \(z\). Each interface couples them, and the lowest level splits. The two couplings carry different phases, so adding one atomic layer to the well can change a large splitting into a small one. A gate field presses the electron against one interface. How strong must it be before the other interface hardly matters?

## An estimate from two energies

Let the force have magnitude \(eF\), with potential energy \(eFz\), so that the electron is pushed towards the near interface at \(z=0\). The far interface is at \(z=L\). The electron also penetrates a little into the barriers, which makes the well act like a hard-walled box of slightly larger width \(L_e\), with ground energy \(E_1=\pi^2\hbar^2/(2mL_e^2)\).

Squeezing the electron into the near half of this box raises its kinetic energy from \(E_1\) to \(4E_1\), a cost of \(3E_1\). Its mean position moves by \(L_e/4\), a gain of \(eFL_e/4\). The two balance at

\[
F\sim \frac{12E_1}{eL_e}.
\]

For a 10 nm well, \(E_1=3.36\) meV and \(L_e=11.05\) nm, as found below. This gives \(12\times3.36/11.05=3.6\) meV/nm for \(eF\), or 3.6 MV/m. The scale is a few megavolts per metre. The estimate doesn't say how much density is left at the far interface; for that the coupling and the wave function are needed.

## How the two interfaces interfere

Take one electron, a uniform field, one mass \(m\) along \(z\) in well and barrier, and two equally sharp, flat steps of height \(V_0\). Describe the crystal by one orbital per atomic layer, with layer spacing \(c=a/4\), where \(a\) is the lattice constant. The valley states are \(\psi(z)e^{\pm ik_0z}\), with a common real envelope \(\psi\). In this two-state space the energy matrix has equal diagonal elements and off-diagonal elements \(\Delta\) and \(\Delta^*\), so the splitting is \(E_{VS}=2|\Delta|\). To first order in the barrier potential \(V_b\),

\[
\Delta=c\sum_j V_b(z_j)\,\psi^2(z_j)\,e^{-2ik_0z_j}.
\]

The smooth potential \(eFz\) is left out, because it has almost no Fourier component at \(2k_0\).

Let \(n=\psi^2(0)\) and \(f=\psi^2(L)\). In the near barrier the layers lie at \(z=-(p+\tfrac12)c\), \(p=0,1,2,\dots\), and the density is \(ne^{-2\kappa|z|}\). With \(q=e^{2(ik_0-\kappa)c}\) the sum is geometric:

\[
\sum_{p\ge0}q^{p+1/2}=\frac{q^{1/2}}{1-q}=\frac{1}{q^{-1/2}-q^{1/2}}
=\frac{1}{2\sinh[(\kappa-ik_0)c]}\simeq\frac{i}{2\sin k_0c}.
\]

The last form drops \(\kappa c\approx0.26\), which changes the modulus by about 3.5% and the phase by about 0.06 rad. Other corrections of similar origin arise beyond first order, so keeping this one alone would not be a consistent improvement. A constant phase shift moves the thicknesses at which the splitting is largest or smallest, but leaves the visibility unchanged. The far barrier gives the complex conjugate sum times \(e^{-2ik_0L}\). Therefore

\[
\Delta=\frac{iV_0c}{2\sin k_0c}\left(n-fe^{-2ik_0L}\right),
\]

\[
E_{VS}=A\left|n+fe^{i\theta}\right|,\qquad
A=\frac{V_0c}{\sin k_0c},\qquad \theta=\pi-2k_0L.
\]

One extra layer changes \(\theta\) by \(2k_0c\) in magnitude, here 2.67 rad. If \(n\) and \(f\) are held fixed while \(\theta\) varies, the extremes are \(A(n+f)\) and \(A(n-f)\). The visibility of the interference is

\[
\frac{E_{\max}-E_{\min}}{E_{\max}+E_{\min}}=\frac{f}{n}\equiv r .
\]

The question is now how \(r\) falls with field.

## Force balance fixes the difference

The envelope obeys \(-(\hbar^2/2m)\psi''+(U-E)\psi=0\) with \(U=V_b+eFz\). Multiply by \(2\psi'\) and use \(2\psi'\psi''=(\psi'^2)'\) and \(2\psi\psi'=(\psi^2)'\):

\[
\frac{d}{dz}\left[-\frac{\hbar^2}{2m}\psi'^2+(U-E)\psi^2\right]=U'\psi^2 .
\]

Integrate between points deep in the two barriers, where \(\psi\) is negligible. The left side vanishes, so the mean force is zero. The potential steps down by \(V_0\) at \(z=0\) and up by \(V_0\) at \(z=L\), so \(U'=-V_0\delta(z)+V_0\delta(z-L)+eF\), and

\[
V_0(n-f)=eF .
\]

The lower extreme of the splitting follows at once:

\[
E_{\min}=A(n-f)=\frac{eFc}{\sin k_0c}.
\]

It is independent of thickness and barrier height. At zero field it is zero, which is complete destructive interference. The upper extreme is \(E_{\min}(1+r)/(1-r)\).

## Weak field

At \(F=0\) the two densities are equal. Inside the well \(\psi=\alpha\sin(kz+\varphi)\), and matching the logarithmic derivative at \(z=0\) gives \(\tan\varphi=k/\kappa\). Define \(\kappa_0^2=2mV_0/\hbar^2=k^2+\kappa^2\). Then \(\sin\varphi=k/\kappa_0\), so \(\sin^2\varphi=E/V_0\) and

\[
V_0n=V_0\alpha^2\sin^2\varphi=\alpha^2E .
\]

The symmetric ground state has \(kL+2\varphi=\pi\). For \(E\ll V_0\), \(\varphi\simeq k/\kappa_0\), so \(k(L+2/\kappa_0)=\pi\). This is the hard-wall condition for

\[
L_e=L+\frac{2}{\kappa_0}=L+\frac{2\hbar}{\sqrt{2mV_0}} .
\]

For the normalization, the well contributes \(\alpha^2[L/2+\sin\varphi\cos\varphi/k]\) and the two tails \(\alpha^2\sin^2\varphi/\kappa\). With \(k=\kappa_0\sin\varphi\) and \(\kappa=\kappa_0\cos\varphi\), the terms beyond \(L/2\) add to

\[
\frac{\cos\varphi}{\kappa_0}+\frac{\sin^2\varphi}{\kappa_0\cos\varphi}=\frac1{\kappa_0\cos\varphi}=\frac1\kappa .
\]

Hence \(\alpha^2=2/(L+2/\kappa)\simeq2/L_e\), and \(V_0n=2E_1/L_e\) at each interface.

Reversing \(F\) exchanges \(n\) and \(f\), so \(n+f\) has no term linear in \(F\). To first order it keeps its value \(4E_1/(V_0L_e)\), and force balance gives

\[
\frac{n-f}{n+f}=\frac{F}{F_0},\qquad
F_0=\frac{4E_1}{eL_e}=\frac{2\pi^2\hbar^2}{meL_e^3},\qquad
r\simeq\frac{1-F/F_0}{1+F/F_0}.
\]

The last form would make \(r\) vanish at \(F_0\). That is an artefact of using a linear law too far: the true far density is positive. \(F_0\) marks where the redistribution becomes large.

## Any field

The hard-wall replacement also works with the field on, provided the potential changes little over a penetration depth. Where the local kinetic energy at an interface is positive, the argument above gives \(V_0\psi^2=(\hbar^2/2m)(\alpha k)^2\), and \(\alpha k\) is the slope at the extrapolated wall.

At the far interface the local kinetic energy may be negative, \(-\hbar^2q^2/2m\), where \(q\) now denotes a decay constant. Then \(\psi=\beta\sinh[q(L+d-z)]\), and matching gives \(q\coth qd=\kappa\) with \(\kappa^2=\kappa_0^2+q^2\). Since \(\sinh^2qd=1/(\coth^2qd-1)=q^2/\kappa_0^2\),

\[
V_0f=V_0\beta^2\frac{q^2}{\kappa_0^2}=\frac{\hbar^2}{2m}(\beta q)^2,
\]

again set by the slope at the extrapolated wall. For \(q\ll\kappa_0\), \(d\simeq1/\kappa_0\). So \(r\) is the squared ratio of the wall slopes in a hard-walled box of width \(L_e\).

Measure \(z\) and \(E\) from the near wall of this box, and define

\[
l=\left(\frac{\hbar^2}{2meF}\right)^{1/3},\qquad \xi=\frac zl-\frac{E}{eFl}.
\]

Because \(\hbar^2/(2ml^2)=eFl\), the Schrödinger equation becomes \(\psi''=\xi\psi\), with primes now denoting \(d/d\xi\). The walls are at \(\xi_0=-E/(eFl)\) and \(\xi_L=\xi_0+L_e/l\). A combination of Ai and Bi vanishes at both if

\[
\mathrm{Ai}(\xi_0)\mathrm{Bi}(\xi_L)=\mathrm{Bi}(\xi_0)\mathrm{Ai}(\xi_L),
\]

whose lowest root is the ground energy. Since \(\psi\) and Bi solve the same equation, \(\psi\,\mathrm{Bi}'-\psi'\,\mathrm{Bi}\) is constant. At the walls \(\psi=0\), so \(\psi'(\xi_0)\mathrm{Bi}(\xi_0)=\psi'(\xi_L)\mathrm{Bi}(\xi_L)\), and

\[
r=\left[\frac{\psi'(\xi_L)}{\psi'(\xi_0)}\right]^2=\left[\frac{\mathrm{Bi}(\xi_0)}{\mathrm{Bi}(\xi_L)}\right]^2 .
\]

In a strong field \(\xi_L\) is large and \(\mathrm{Ai}(\xi_L)/\mathrm{Bi}(\xi_L)\) tends to zero. The energy condition then becomes \(\mathrm{Ai}(\xi_0)=0\), so \(\xi_0\to a_1=-2.338\). With \(\mathrm{Bi}(\xi)\simeq\pi^{-1/2}\xi^{-1/4}\exp(\tfrac23\xi^{3/2})\),

\[
r\simeq\pi\,\mathrm{Bi}(a_1)^2\sqrt{\xi_L}\,
\exp\left(-\tfrac43\xi_L^{3/2}\right),\qquad \pi\,\mathrm{Bi}(a_1)^2\approx0.65 .
\]

The exponential is the squared tail of the wave function between its classical turning point and the far wall.

## Numbers for a 10 nm well

Take rough typical parameters for Si/Si\(_{0.7}\)Ge\(_{0.3}\): \(V_0=0.15\) eV, \(m=0.916\) free masses, \(a=0.543\) nm and \(k_0=0.85(2\pi/a)\). Then \(\hbar^2/2m=0.0416\) eV nm², and the penetration depth is \(\sqrt{0.0416/0.15}=0.527\) nm. This gives \(L_e=10+2(0.527)=11.05\) nm, \(E_1=3.36\) meV and

\[
eF_0=\frac{4\times3.36\ \text{meV}}{11.05\ \text{nm}}=1.22\ \text{meV/nm},
\qquad F_0=1.22\ \text{MV/m}.
\]

A finite-difference solution of the finite well at 0.1 MV/m gives \((n-f)/(n+f)=0.0822\), equal to \(F/F_0\) to the digits shown. At higher fields it gives:

| \(F\) (MV/m) | \(r\) | \(E_{\min}\)–\(E_{\max}\) (meV) |
|---|---|---|
| 1 | 0.195 | 0.140–0.207 |
| 2 | 0.041 | 0.279–0.303 |
| 3 | 0.0096 | 0.419–0.427 |
| 5 | 0.0007 | 0.698–0.699 |

Up to 3 MV/m the Airy ratio agrees with these values of \(r\) to better than 1%. At 1 MV/m the weak-field law would give 0.10, half the computed value, so it is already unsuitable there. At 3 MV/m, \(l=2.40\) nm and \(\xi_L=11.05/2.40-2.34=2.26\); the strong-field form gives \(r=0.0104\), about 8% above the Airy ratio.

The visibility reaches 10% at 1.42 MV/m (0.0142 MV/cm) and 1% at 2.97 MV/m (0.0297 MV/cm). The half-well estimate of 3.6 MV/m therefore lies where the interference is already below 1%.

Thickness matters strongly, because \(F_0\propto L_e^{-3}\). For \(L=5\) nm and the same barriers, \(L_e=6.05\) nm and \(F_0\approx7.4\) MV/m. At 3 MV/m the weak-field law then gives \(r\approx0.42\), and the finite well solved directly gives 0.44: a field that suffices for 10 nm leaves strong interference in a 5 nm well.

## Comparison with an atomic chain

The derivation assumed separate valleys and first-order coupling. A chain with first- and second-neighbour hopping avoids both assumptions. Its band is

\[
E(k)=4u(\cos kc-\cos k_0c)^2,\qquad
u=\frac{\hbar^2}{8mc^2\sin^2k_0c},
\]

which has minima at \(\pm k_0\) and curvature \(8uc^2\sin^2k_0c=\hbar^2/m\) there. Its two lowest levels were computed for 17 thicknesses from 8.96 to 11.13 nm.

At zero field the splitting ranges from 0.006 to 0.212 meV, a visibility of 0.95. At 3 MV/m it ranges from 0.419 to 0.439 meV, a visibility of 0.023. The latter exceeds the 0.0096 found at 10 nm because the window includes thinner wells: at 8.96 nm the strong-field form gives \(r\approx0.03\). The smallest splitting agrees with \(eFc/\sin k_0c=0.419\) meV.

The squared splittings were also fitted to \(A^2(n^2+f^2)\) plus an interference term of free size and phase, with \(n\) and \(f\) from the envelope. The fitted \(A\) is 20.7 meV nm at zero field and 20.9 at 3 MV/m, against 20.9 from the formula. The interference term is 1.00 and 0.97 times the predicted size.

## What real interfaces change

Measured splittings in Si/SiGe quantum dots are roughly tens to a few hundred µeV, so the 0.42 meV found here is high. The one-orbital model leaves out the detailed Bloch functions of silicon, so its absolute splittings are only indicative. They also depend strongly on the assumption of sharp interfaces. In the chain at 3 MV/m, grading both interfaces with a logistic profile over 0.5 nm (10–90% width) lowers the mean splitting to 3.7 µeV, or 0.9% of the sharp value. Smooth steps have little Fourier weight at \(2k_0\). How little depends on the shape of the profile as well as its width: at the same 10–90% width an error-function profile gives 0.7 µeV and a linear ramp 68 µeV. Shifting the logistic profile by half a layer against the lattice raises 3.7 to 4.3 µeV. The values for graded interfaces given here therefore hold for this profile only.

The claim can fail if the near interface is much smoother than the far one. Suppose the near interface has this logistic profile and the far one stays sharp. The density ratio is still about 1%, but the near coupling has fallen to about 0.0088 of its sharp value, so the two contributions are again comparable. For nine thicknesses around 10 nm the chain then gives a visibility of 0.73; other windows of thicknesses around 10 nm give 0.66 to 0.75, because the far density also changes with thickness. The field has moved the electron as before, yet the interference has returned.

Random placement of Ge atoms adds a coupling that differs from dot to dot. In a barrier of Ge fraction \(x_b\), one Ge atom contributes \((V_0/x_b)\Omega|\Psi|^2\) times a phase, where \(\Omega=a^3/8\) is the volume per atom and \(\Psi\) the three-dimensional envelope. Independent sites of local Ge fraction \(x\) have occupation variance \(x(1-x)\), and the phases drop out of the squared moduli:

\[
\langle|\delta\Delta|^2\rangle=\left(\frac{V_0}{x_b}\right)^2\frac{\Omega}{2\pi R^2}\int x(1-x)\,\psi^4\,dz .
\]

The factor \(1/(2\pi R^2)\) is the in-plane integral of the squared density \(e^{-2\rho^2/R^2}/(\pi R^2)^2\). For an orbital energy \(\hbar\omega=2\) meV and transverse mass \(m_t\) of 0.19 free masses, \(R=\sqrt{\hbar/m_t\omega}=14.2\) nm. The rms alloy part, \(2\langle|\delta\Delta|^2\rangle^{1/2}\), is 14 µeV for sharp interfaces and 21 µeV for graded ones. With this graded profile, disorder thus outweighs the regular splitting, and the field increases that variation: the rms alloy part grows from about 6 µeV at zero field to 21 µeV at 3 MV/m.

An atomic step at the near interface also survives the field. If it divides the dot's density equally, the two halves differ in phase by 2.67 rad, and the near coupling is multiplied by \(|\cos(2.67/2)|\approx0.23\).

Other neglected effects are small at 3 MV/m:

- **Subband excitation:** the next subband lies 13.7 meV higher, against a thermal energy of 0.009 meV at 0.1 K.
- **Ionization:** the potential energy changes by the gap of unstrained silicon, roughly 1.2 eV, only over about 400 nm. Strain in the well makes the gap somewhat smaller, but tunnelling between the bands stays negligible.
- **Tunnelling:** the ground level, at 15.3 meV, lies \(H=135\) meV below the near barrier top. The electron would emerge after \(H/eF=45\) nm, with exponent \(\tfrac43\sqrt{2m}\,H^{3/2}/(\hbar eF)=108\), so escape is negligible.

The uniform field is a single-electron assumption. A sheet of \(\epsilon F/e=1.9\times10^{11}\) cm⁻² (relative permittivity 11.7) produces a field change equal to \(F\) itself, so a gas of that density needs a self-consistent potential.

For a 10 nm well with flat, equally sharp interfaces, 3 MV/m reduces the thickness interference to about 1%. The full set of values is in the numerical output.

## Computed values

```
well width 10.0 nm, barrier 0.15 eV, Ge fraction 0.30
masses: longitudinal 0.916, transverse 0.19 (free masses)
lattice constant 0.543 nm, layer spacing 0.13575 nm
k0 = 9.836 1/nm; phase per layer 2 k0 c = 2.670 rad
hbar^2/(2m) = 0.04159 eV nm^2
penetration depth 0.527 nm, equivalent width 11.053 nm
prefactor A = 20.941 meV nm
zero-field level E1 = 3.360 meV
field scale F0 = 1.216 MV/m
at 0.1 MV/m: (n-f)/(n+f) = 0.0822, F/F0 = 0.0822
F MV/m | l nm | n 1/nm | f 1/nm | r numeric | r Airy | Emin, Emax meV
1.0 | 3.465 | 0.00829 | 0.001618 | 0.19524 | 0.19579 | 0.1397, 0.2074
2.0 | 2.750 | 0.01391 | 0.000571 | 0.04102 | 0.04121 | 0.2793, 0.3032
3.0 | 2.402 | 0.02020 | 0.000194 | 0.00958 | 0.00963 | 0.4190, 0.4271
   strong-field form: xi_L = 2.263, r = 0.01041
5.0 | 2.026 | 0.03337 | 0.000024 | 0.00071 | 0.00071 | 0.6983, 0.6993
   strong-field form: xi_L = 3.117, r = 0.00074
field for r = 0.1: 1.42 MV/m = 0.0142 MV/cm
field for r = 0.01: 2.97 MV/m = 0.0297 MV/cm
chain thicknesses 8.96 to 11.13 nm
chain, F = 0 MV/m: splitting 0.0056 to 0.2116 meV, visibility 0.949
   prefactor from chain 20.708 meV nm; interference term / predicted 1.000
chain, F = 3 MV/m: splitting 0.4189 to 0.4391 meV, visibility 0.023
   prefactor from chain 20.927 meV nm; interference term / predicted 0.968
strong-field limit eFc/sin(k0c) at 3 MV/m: 0.4188 meV; chain mean 0.4233 meV
both interfaces graded over 0.5 nm: mean splitting 3.71 ueV, 0.0088 of sharp
near graded, far sharp (9 thicknesses): visibility 0.730
alloy variance, random atoms / formula: 0.951
dot: orbital energy 2.0 meV, radius 14.16 nm
rms alloy part of splitting: sharp 13.8 ueV, graded 20.7 ueV
at 3 MV/m: ground level 15.26 meV, subband spacing 13.70 meV
thermal energy at 0.1 K: 0.00862 meV
tunnelling: exit distance 44.9 nm, exponent 107.8, log10(lifetime in s) 34.2
drop across well 30.0 meV; gap 1.17 eV
sheet density with equal own field (eps 11.7): 1.94e+11 cm^-2
```
